# Film debonding through snap-back by dissipation control, with an energy audit: a numerical check

```python
"""
Debonding of a thin elastic film pulled in its plane off a rigid substrate.
Result under test: with a bilinear cohesive shear law the equilibrium path snaps
back in end displacement exactly when the bond is longer than
    Lc = (pi/2) sqrt(E' h (dc - d0) / tau0),
a Newton method with prescribed dissipation follows it with total work Gc*L, and
displacement control with artificial drag absorbs a finite extra work even for
small drag.
Symbols: E' plane-strain modulus, h thickness, L bond length, u slip, q = u(L),
P pulling force per width, tau0 peak traction at slip d0, dc slip at zero
traction, Gc = tau0*dc/2, kappa largest slip reached at a point.
Units: x in um, slip in nm, modulus in GPa, traction in MPa, force in N/m,
energy per width in nJ/m, energy per area in MPa nm (= 1e-3 J/m^2).
In these units force = E' h du/dx without any conversion factor.
"""
import numpy as np
from scipy.linalg import solve_banded
from scipy.optimize import minimize_scalar

young, poisson, h = 220.0, 0.25, 1.0
L, tau0, d0, dc = 100.0, 100.0, 4.0, 40.0
E_plane = young / (1 - poisson**2)
EH = E_plane * h
K = tau0 / d0
Gc = 0.5 * tau0 * dc
alpha = np.sqrt(tau0 / (EH * (dc - d0)))
beta = np.sqrt(K / EH)
Lc = np.pi / (2 * alpha)
P_plateau = np.sqrt(2 * EH * Gc)


def traction(u, kappa):
    """Traction and its slope; kappa is the committed largest slip (>= d0)."""
    largest = np.maximum(kappa, u)
    envelope = tau0 * np.maximum(dc - largest, 0.0) / (dc - d0)
    secant = envelope / largest
    softening = (u >= kappa) & (u < dc)
    slope = np.where(softening, -tau0 / (dc - d0), secant)
    return secant * u, slope


def area_under_law(u):
    u = np.minimum(u, dc)
    return np.where(u < d0, 0.5 * K * u**2,
                    Gc - 0.5 * tau0 * (dc - u)**2 / (dc - d0))


def mesh(length, n):
    dx = length / n
    weights = np.full(n + 1, dx)
    weights[[0, -1]] = dx / 2
    return weights, EH / dx


def newton(u_old, P_old, kappa, weights, k, row, drag=0.0):
    """Equilibrium plus the control row: row[0]*q + row[1]*P = row[2]."""
    u, P, n = u_old.copy(), P_old, len(u_old)
    ab = np.zeros((3, n + 1))
    res = np.empty(n + 1)
    for iteration in range(30):
        t, slope = traction(u, kappa)
        bar_force = k * np.diff(u)
        res[:n] = weights * (t + drag * (u - u_old))
        res[:n - 1] -= bar_force
        res[1:n] += bar_force
        res[n - 1] -= P
        res[n] = row[0] * u[-1] + row[1] * P - row[2]
        if np.max(np.abs(res)) < 1e-7:
            return u, P, iteration
        diagonal = weights * (slope + drag)
        diagonal[:-1] += k
        diagonal[1:] += k
        ab[1, :n], ab[1, n] = diagonal, row[1]
        ab[0, 1:n], ab[0, n] = -k, -1.0
        ab[2, :n - 1], ab[2, n - 1] = -k, row[0]
        try:
            change = solve_banded((1, 1), ab, -res)
        except (np.linalg.LinAlgError, ValueError):
            return None
        u = u + change[:n]
        P = P + change[n]
        if not np.isfinite(P) or np.max(np.abs(u)) > 1e7:
            return None
    return None


def damage_energy(kappa, weights):
    return Gc * np.sum(weights * (np.minimum(kappa, dc) - d0)) / (dc - d0)


def follow_path(length, n):
    """Equilibrium path without viscosity: two steps in q, then dissipation control."""
    weights, k = mesh(length, n)
    u, P, kappa = np.zeros(n + 1), 0.0, np.full(n + 1, d0)
    total = Gc * length
    states, P_list, damage, iterations = [u], [P], [0.0], []
    unloading, rejected = 0.0, 0

    def commit():
        states.append(u)
        P_list.append(P)
        damage.append(damage_energy(kappa, weights))

    for q in (d0, 1.02 * d0):
        u, P, _ = newton(u, P, kappa, weights, k, (1.0, 0.0, q))
        kappa = np.maximum(kappa, u)
        commit()
    cap = total / 400
    dD = cap / 50
    while total - damage[-1] > 1e-4 * total:
        trial = min(dD, 0.5 * (total - damage[-1]))
        answer = newton(u, P, kappa, weights, k, (P / 2, -u[-1] / 2, trial))
        if answer is None or answer[1] < 0:
            dD = trial / 2
            rejected += 1
            assert dD > 1e-9 * total, "dissipation step collapsed"
            continue
        u, P, its = answer
        kappa = np.maximum(kappa, u)
        partly = (kappa > d0) & (kappa < dc)
        if partly.any():
            unloading = max(unloading, np.max((kappa - u)[partly]))
        commit()
        iterations.append(its)
        dD = min(1.5 * trial, cap)
    states, P_arr = np.array(states), np.array(P_list)
    q = states[:, -1]
    work = np.concatenate(([0.0], np.cumsum(0.5 * (P_arr[1:] + P_arr[:-1]) * np.diff(q))))
    return dict(u=states, P=P_arr, q=q, u0=states[:, 0], damage=np.array(damage),
                work=work, iterations=np.array(iterations), rejected=rejected,
                unloading=unloading, weights=weights)


def pull_with_drag(eta, n=400):
    """Grip moves at 1 nm/s, traction eta*du/dt is added; grip held once debonded."""
    weights, k = mesh(L, n)
    u, P, kappa = np.zeros(n + 1), 0.0, np.full(n + 1, d0)
    drag_traction = np.zeros(n + 1)
    work = absorbed = peak = 0.0
    dt = 1.0
    while True:
        debonded = kappa.min() >= dc
        if debonded and abs(P) < 1e-3 * P_plateau:
            break
        target = u[-1] + (0.0 if debonded else dt)
        answer = newton(u, P, kappa, weights, k, (1.0, 0.0, target), eta / dt)
        if answer is None or np.max(np.abs(answer[0] - u)) > 2.0:
            dt /= 2
            assert dt > 1e-10, "time step collapsed"
            continue
        u_new, P_new, _ = answer
        new_drag = eta * (u_new - u) / dt
        work += 0.5 * (P + P_new) * (u_new[-1] - u[-1])
        absorbed += np.sum(weights * 0.5 * (drag_traction + new_drag) * (u_new - u))
        u, P, drag_traction = u_new, P_new, new_drag
        kappa = np.maximum(kappa, u)
        peak = max(peak, P)
        dt = min(1.4 * dt, 1.0)
    return work, absorbed, peak


# ---------- closed forms with elastic, softening and debonded zones ----------
def softening_length(x1):
    return np.arctan((beta / alpha) / np.tanh(beta * x1)) / alpha


def closed_P(x1):
    return np.sqrt(2 * EH * (Gc - 0.5 * K * (d0 / np.cosh(beta * x1))**2))


def closed_q(x1):
    return dc + closed_P(x1) / EH * (L - x1 - softening_length(x1))


best = minimize_scalar(lambda x: -closed_q(x), bounds=(1e-3, L / 2), method="bounded",
                       options=dict(xatol=1e-8))
x1_turn, q_turn = best.x, -best.fun
x1_grid = np.linspace(x1_turn, 1e-7, 20001)
P_grid, q_grid = closed_P(x1_grid), closed_q(x1_grid)
excess_closed = -np.sum(0.5 * (P_grid[1:] + P_grid[:-1]) * np.diff(q_grid))
excess_closed += 0.5 * P_grid[-1] * (q_grid[-1] - dc)

# ---------- main path and its tests ----------
run = follow_path(L, 400)
P, q, u0 = run["P"], run["q"], run["u0"]
total = Gc * L
first_integral = np.sqrt(2 * EH * np.maximum(area_under_law(q) - area_under_law(u0), 0))
err_P = np.max(np.abs(P - first_integral)) / P_plateau
assert err_P < 4e-3
assert abs(P.max() / P_plateau - 1) < 3e-3

three_zones = (u0 > 1e-4 * d0) & (u0 < d0) & (q > dc)
assert three_zones.sum() > 10
x1_states = np.arccosh(d0 / u0[three_zones]) / beta
err_q = np.max(np.abs(closed_q(x1_states) - q[three_zones])) / q_turn
last_stage = u0 >= d0
assert last_stage.sum() > 10
err_last = np.max(np.abs(dc + P[last_stage] * (L - Lc) / EH - q[last_stage])) / q_turn
assert err_q < 5e-3 and err_last < 5e-3

i_turn = int(np.argmax(q))
assert abs(q[i_turn] / q_turn - 1) < 3e-3
audit = np.max(np.abs(run["work"] - 0.5 * P * q - run["damage"])) / total
assert audit < 3e-3
assert abs(run["work"][-1] / total - 1) < 3e-3
assert run["unloading"] < 0.01 * dc
excess_path = run["work"][i_turn] - total
assert abs(excess_path / excess_closed - 1) < 0.015

coarse = follow_path(L, 100)
assert abs(coarse["q"].max() / q_turn - 1) < 0.02

# ---------- critical bond length, one film on either side ----------
below, above = follow_path(0.9 * Lc, 150), follow_path(1.1 * Lc, 150)
assert np.min(np.diff(below["q"])) > -1e-6
return_above = above["q"].max() - above["q"][-1]
assert return_above > 1.0
two_zones = (above["u0"] > 0) & (above["u0"] < d0) & (above["q"] > 1.1 * d0) & (above["q"] < dc)
x1_short = np.arccosh(d0 / above["u0"][two_zones]) / beta
a_short = 1.1 * Lc - x1_short
q_short = dc - ((dc - d0) * np.cos(alpha * a_short)
                - d0 * beta / alpha * np.tanh(beta * x1_short) * np.sin(alpha * a_short))
assert two_zones.sum() > 10
assert np.max(np.abs(q_short - above["q"][two_zones])) < 0.01 * dc

# ---------- displacement control with artificial drag ----------
drags = (0.01, 0.1, 2.0)
drag_runs = [pull_with_drag(eta) for eta in drags]
for work, absorbed, peak in drag_runs:
    assert abs(work - total - absorbed) < 0.03 * work
assert abs(drag_runs[0][1] / excess_closed - 1) < 0.05
assert abs(drag_runs[1][1] / excess_closed - 1) < 0.15
assert drag_runs[2][2] > 1.05 * P_plateau

# ---------- size of neglected effects ----------
n = 400
dx = L / n
x = np.linspace(0, L, n + 1)
i_half = int(np.argmin(np.abs(run["damage"] - 0.5 * total)))
u_half = run["u"][i_half]
tau_half = np.where(u_half < d0, K * u_half,
                    tau0 * np.maximum(dc - u_half, 0) / (dc - d0))
E_sub = 165.0 / (1 - 0.22**2)


def log_primitive(s):
    return s * np.log(np.abs(s)) - s


distance = x[:, None] - x[None, :]
kernel = log_primitive(distance + dx / 2) - log_primitive(distance - dx / 2)
u_sub = -2 / (np.pi * E_sub) * kernel @ tau_half
zone = tau_half > 0.01 * tau0
substrate_slip = np.ptp(u_sub[zone])
film_shear = tau0 * h / (3 * young / (2 * (1 + poisson)))

# Film as a beam on normal springs of stiffness K, loaded by the couple tau*h/2.
tau_onset = K * run["u"][1]
couple = 0.5 * h * 0.5 * (tau_onset[1:] + tau_onset[:-1])
second = np.diff(np.eye(n + 1), 2, axis=0)
first = np.diff(np.eye(n + 1), axis=0)
bending = E_plane * h**3 / 12
beam = bending * second.T @ second / dx**3 + np.diag(K * run["weights"])
lift = np.linalg.solve(beam, -first.T @ couple)
normal = K * lift
assert normal[-1] < 0 < normal.max()
friction = 0.3 * np.sum(run["weights"] * np.maximum(-normal, 0))
residual_stress, density = 200.0, 3000.0
speed = np.sqrt(2 * excess_closed * 1e-9 / (density * h * 1e-6 * L * 1e-6))

# ---------- output ----------
print(f"film E = {young:.0f} GPa, nu = {poisson}, E' = {E_plane:.2f} GPa, h = {h} um, L = {L:.0f} um")
print(f"law: tau0 = {tau0:.0f} MPa, d0 = {d0:.0f} nm, dc = {dc:.0f} nm, Gc = {Gc*1e-3:.2f} J/m^2")
print(f"elastic length 1/beta = {1/beta:.3f} um, softening length 1/alpha = {1/alpha:.3f} um")
print(f"critical bond length Lc = {Lc:.3f} um")
print(f"plateau force: formula {P_plateau:.2f} N/m, computed maximum {P.max():.2f} N/m")
print(f"film stress at plateau = {P_plateau/h:.0f} MPa, strain = {100*P_plateau/EH*1e-3:.3f} %")
print(f"elements {n}, size {dx} um; accepted dissipation steps {len(run['iterations'])}, rejected {run['rejected']}")
print(f"Newton iterations per step: mean {run['iterations'].mean():.2f}, most {run['iterations'].max()}")
print("path: dissipated fraction, q (nm), P (N/m), external work (nJ/m), stored energy (nJ/m)")
for fraction in (0.02, 0.1, 0.25, 0.5, 0.75, 0.85, 0.9, 0.95, 0.98):
    i = int(np.argmin(np.abs(run["damage"] - fraction * total)))
    print(f"  {run['damage'][i]/total:.4f}  {q[i]:8.2f}  {P[i]:8.2f}  {run['work'][i]:10.0f}  {0.5*P[i]*q[i]:10.0f}")
print(f"turning point q: closed form {q_turn:.3f} nm, 400 elements {q[i_turn]:.3f} nm, 100 elements {coarse['q'].max():.3f} nm")
print(f"at turning point: elastic zone {x1_turn:.3f} um, P = {closed_P(x1_turn):.2f} N/m")
print(f"start of last stage: q = {q_grid[-1]:.2f} nm, P = {P_grid[-1]:.2f} N/m")
print(f"end of computed path: q = {q[-1]:.3f} nm, P = {P[-1]:.3f} N/m")
print(f"largest error of P against first integral = {err_P:.2e} of plateau")
print(f"largest error of q: three zones {err_q:.2e}, last stage {err_last:.2e} of turning q")
print(f"Gc*L = {total:.0f} nJ/m, external work at end = {run['work'][-1]:.1f} nJ/m")
print(f"largest mismatch of energy audit = {audit:.2e} of Gc*L")
print(f"largest unloading of a partly damaged point = {run['unloading']:.2e} nm")
print(f"film of 0.9 Lc: smallest q increment = {np.min(np.diff(below['q'])):.2e} nm")
print(f"film of 1.1 Lc: q returns by {return_above:.3f} nm")
print(f"excess work of displacement control: closed form {excess_closed:.0f} nJ/m, path {excess_path:.0f} nJ/m")
print(f"excess work / (Gc*L) = {excess_closed/total:.4f}")
print("drag runs at 1 nm/s: eta (MPa s/nm), total work (nJ/m), absorbed by drag (nJ/m), peak P (N/m)")
for eta, (work, absorbed, peak) in zip(drags, drag_runs):
    print(f"  {eta:5.2f}  {work:10.0f}  {absorbed:10.0f}  {peak:8.2f}")
print(f"neglected: substrate slip variation over loaded zone, elastic tail included = {substrate_slip:.2f} nm ({100*substrate_slip/dc:.1f} % of dc)")
print(f"neglected: shear through film thickness = {film_shear:.3f} nm ({100*film_shear/dc:.2f} % of dc, {100*film_shear/d0:.1f} % of d0)")
print(f"neglected: normal traction at onset: pulled edge {normal[-1]:.1f} MPa, largest tension {normal.max():.1f} MPa")
print(f"neglected: friction at onset (coefficient 0.3) = {friction:.2f} N/m, pull at onset = {P[1]:.2f} N/m")
print(f"neglected: residual tension {residual_stress:.0f} MPa shifts plateau by {residual_stress*h:.0f} N/m ({100*residual_stress*h/P_plateau:.1f} %)")
print(f"neglected: root-mean-square film speed if excess work became kinetic = {speed:.1f} m/s (density {density:.0f} kg/m^3)")
print("success")
```

Running it gives:

```
film E = 220 GPa, nu = 0.25, E' = 234.67 GPa, h = 1.0 um, L = 100 um
law: tau0 = 100 MPa, d0 = 4 nm, dc = 40 nm, Gc = 2.00 J/m^2
elastic length 1/beta = 3.064 um, softening length 1/alpha = 9.191 um
critical bond length Lc = 14.438 um
plateau force: formula 968.85 N/m, computed maximum 968.83 N/m
film stress at plateau = 969 MPa, strain = 0.413 %
elements 400, size 0.25 um; accepted dissipation steps 412, rejected 0
Newton iterations per step: mean 1.91, most 3
path: dissipated fraction, q (nm), P (N/m), external work (nJ/m), stored energy (nJ/m)
  0.0207     26.04    900.88       15862       11728
  0.1007     61.54    968.83       49945       29811
  0.2507    123.47    968.83      109945       59811
  0.5007    226.69    968.83      209945      109811
  0.7508    329.91    968.83      309945      159811
  0.8508    370.88    967.99      349639      179505
  0.9008    381.80    943.24      360198      180064
  0.9508    219.49    492.28      244159       54026
  0.9808    110.11    192.28      206720       10586
turning point q: closed form 383.007 nm, 400 elements 383.013 nm, 100 elements 383.058 nm
at turning point: elastic zone 3.688 um, P = 954.05 N/m
start of last stage: q = 375.13 nm, P = 919.13 N/m
end of computed path: q = 40.241 nm, P = 0.661 N/m
largest error of P against first integral = 2.63e-04 of plateau
largest error of q: three zones 9.12e-05, last stage 4.57e-06 of turning q
Gc*L = 200000 nJ/m, external work at end = 199979.5 nJ/m
largest mismatch of energy audit = 1.03e-04 of Gc*L
largest unloading of a partly damaged point = 0.00e+00 nm
film of 0.9 Lc: smallest q increment = 5.40e-04 nm
film of 1.1 Lc: q returns by 5.652 nm
excess work of displacement control: closed form 161362 nJ/m, path 161349 nJ/m
excess work / (Gc*L) = 0.8068
drag runs at 1 nm/s: eta (MPa s/nm), total work (nJ/m), absorbed by drag (nJ/m), peak P (N/m)
   0.01      362424      162428    969.66
   0.10      367506      167510    977.17
   2.00      441406      241407   1137.98
neglected: substrate slip variation over loaded zone, elastic tail included = 6.81 nm (17.0 % of dc)
neglected: shear through film thickness = 0.379 nm (0.95 % of dc, 9.5 % of d0)
neglected: normal traction at onset: pulled edge -59.3 MPa, largest tension 11.2 MPa
neglected: friction at onset (coefficient 0.3) = 11.49 N/m, pull at onset = 306.63 N/m
neglected: residual tension 200 MPa shifts plateau by 200 N/m (20.6 %)
neglected: root-mean-square film speed if excess work became kinetic = 32.8 m/s (density 3000 kg/m^3)
success
```
